\section*{How high a barrier keeps a billion bits for ten years?}

\section{The problem}

A magnetic bit stores its value in the direction of a magnetization that has two stable orientations. Between them lies an energy barrier $E$. Thermal agitation can carry the magnetization over this barrier, and the bit then changes its value although nobody has written to it.

An array holds $N=10^9$ such bits and is left alone for $t=10$ years at the temperature $T_0=300$~K. The following is assumed.
\begin{itemize}
\item All bits have the same barrier $E$, measured by the dimensionless number
\begin{equation}
\Delta=\frac{E}{k_BT}.
\end{equation}
\item No field or current favours either orientation, so the barrier is the same in both directions.
\item A bit leaves the orientation it is in at the constant rate
\begin{equation}
\Gamma=f_0\,e^{-\Delta},
\label{eq:arrhenius}
\end{equation}
with the attempt frequency $f_0=1$~GHz, that is, $10^9$ attempts per second.
\item The bits do not influence one another.
\end{itemize}

Equation~\eqref{eq:arrhenius} is the Arrhenius law. It is the premise of the problem and is not derived here. It can be read as follows: the magnetization tries the barrier $f_0$ times per second, and each attempt succeeds with the small probability $e^{-\Delta}$. The law is meant for $\Delta\gg1$, where a bit settles in one orientation for a long time between two reversals.

The questions are these.
\begin{enumerate}
\item Which $\Delta$ makes the expected number of reversals in the whole array equal to one?
\item Does the answer change if one counts the bits that are wrong at the end, instead of the reversals?
\item How likely is it that such an array suffers no reversal at all, and which barrier reduces the chance of any reversal to one per cent?
\item What happens if the barriers are not all equal, or if the array is warmer than planned?
\end{enumerate}

\section{A first estimate by scaling}

The expected number of successes is the number of attempts times the chance of success in each. One expected success therefore needs a chance of one in the total number of attempts.

Ten years are about $3\times10^8$~s. One bit makes $10^9$ attempts per second, hence about $3\times10^{17}$ attempts in all. The array has $10^9$ bits and makes about $3\times10^{26}$ attempts. This number lies between $10^{26}$ and $10^{27}$, so the condition is
\begin{equation}
e^{\Delta}\sim 10^{26}\ \text{to}\ 10^{27}.
\end{equation}
Since $10=e^{2.303}$, each power of ten costs $2.303$ in $\Delta$. The two ends of the range give $26\times2.303\approx60$ and $27\times2.303\approx62$. The barrier should be between about $60$ and $62\,k_BT$.

The estimate also shows how the answer scales. The quantities $N$, $f_0$ and $t$ enter through their product alone, and a factor of ten in any one of them moves $\Delta$ by the same $2.303$. What it leaves open is whether repeated reversals of the same bit matter, and what an expected number of one says about a single array.

\section{The exact solution of the model}

\subsection{Counting reversals}

In a short time $dt$ a bit reverses with probability $\Gamma\,dt$. Because the barrier is the same in both directions, this holds whichever orientation the bit is in, and also after earlier reversals. The expected number of reversals of one bit is thus
\begin{equation}
\int_0^t\Gamma\,dt'=\Gamma t .
\end{equation}
Expected values add, so the array has the expected number
\begin{equation}
n=N\Gamma t=Nf_0t\,e^{-\Delta}.
\label{eq:n}
\end{equation}
Setting $n=1$ gives $e^{\Delta}=Nf_0t$, and the logarithm of both sides is
\begin{equation}
\Delta_1=\ln(Nf_0t)=\ln(f_0t)+\ln N .
\label{eq:delta1}
\end{equation}
Within the stated model this is exact for the number of reversals.

With a year of $365.25$ days, $t=3.1558\times10^8$~s. Then
\begin{align}
f_0t&=10^9\times3.1558\times10^8=3.1558\times10^{17},\\
\ln(f_0t)&=40.29,\\
\ln N&=\ln 10^9=20.72,\\
\Delta_1&=61.02 ,
\end{align}
where the last line is the sum of the two parts before rounding. At $300$~K the thermal energy is $k_BT_0=0.02585$~eV, so the barrier energy is
\begin{equation}
E=61.02\times0.02585\ \text{eV}=1.577\ \text{eV}.
\end{equation}

The two parts of $\Delta_1$ have separate meanings. At $\Delta=\ln(f_0t)=40.29$ one has $\Gamma t=1$: a single bit waits ten years on average before it reverses. The other $20.72$ is the price of having a billion bits. At $\Delta_1$ the mean waiting time of one bit is
\begin{equation}
\frac1\Gamma=Nt=10^{10}\ \text{years}.
\end{equation}
This long time does not mean that the model must hold for $10^{10}$ years. It expresses a rate: in ten years one bit in a billion is expected to reverse.

\subsection{Counting wrong bits}

A bit that reverses twice is correct again. Let $p(t)$ be the probability that a bit is in the wrong orientation at time $t$. Correct bits, with probability $1-p$, become wrong at the rate $\Gamma$, and wrong bits become correct at the same rate:
\begin{equation}
\frac{dp}{dt}=\Gamma(1-p)-\Gamma p=\Gamma(1-2p),\qquad p(0)=0.
\end{equation}
With $u=1-2p$ one finds $du/dt=-2\,dp/dt=-2\Gamma u$ and $u(0)=1$. Hence $u=e^{-2\Gamma t}$, and
\begin{equation}
p(t)=\frac{1-e^{-2\Gamma t}}{2}.
\label{eq:p}
\end{equation}

The requirement of one expected wrong bit is $Np=1$. Inserting \eqref{eq:p} and solving for $\Gamma t$ gives
\begin{equation}
e^{-2\Gamma t}=1-\frac2N,
\qquad
\Gamma t=-\frac12\ln\!\left(1-\frac2N\right).
\end{equation}
For large $N$ the expansion $-\ln(1-x)=x+x^2/2+\dots$ with $x=2/N$ yields
\begin{equation}
\Gamma t=\frac12\left(\frac2N+\frac{2}{N^2}+\dots\right)
=\frac1N\left(1+\frac1N+\dots\right).
\end{equation}
Since $\Delta=\ln(f_0t)-\ln(\Gamma t)$, the barrier for one expected wrong bit is
\begin{equation}
\Delta_{\text{wrong}}=\ln(f_0t)+\ln N-\ln\!\left(1+\frac1N+\dots\right)
\approx\Delta_1-\frac1N .
\end{equation}
It is slightly lower, because second reversals repair some errors. For $N=10^9$ the difference is $10^{-9}$ and has no practical weight. Both ways of counting give $61.02$.

The two counts differ greatly when the barrier is low. For $\Gamma t\ll1$, equation~\eqref{eq:p} becomes $p\approx\Gamma t$, which is the number of reversals per bit. For $\Gamma t\gg1$ it tends to $p=1/2$: the bit has forgotten its value, however many reversals took place. At $\Delta=40$, just below the single-bit value $40.29$,
\begin{equation}
\Gamma t=e^{40.29-40}=e^{0.29}\approx1.34,
\qquad
p=\frac{1-e^{-2.68}}{2}\approx0.466 .
\end{equation}
Almost half of the bits are wrong after ten years, and the stored information is nearly gone. A barrier that gives one bit a mean waiting time of about ten years is far from enough to store data for ten years.

\subsection{What one expected reversal means}

An expected number is an average over many identical arrays. To find how often an array stays free of reversals, let $S(t)$ be the probability that one bit has not yet reversed. It decreases at the rate $\Gamma$, so $dS/dt=-\Gamma S$ with $S(0)=1$, and $S=e^{-\Gamma t}$. The bits are independent, hence their probabilities multiply:
\begin{equation}
P_0=\left(e^{-\Gamma t}\right)^N=e^{-N\Gamma t}=e^{-n}.
\label{eq:p0}
\end{equation}
At $n=1$ this is $P_0=e^{-1}=0.368$. The chance of at least one reversal is $1-e^{-1}=0.632$. Independence is needed here, whereas \eqref{eq:n} would hold without it.

A small array can be simulated attempt by attempt. Take $200$ bits with $50$ attempts each, that is, $10^4$ attempts, and set $\Delta=\ln10^4=9.210$, so that each attempt succeeds with probability $10^{-4}$. Drawing a random number for every attempt in $4000$ such arrays gave on average $0.995$ reversals per array, and a fraction $0.373$ of the arrays had none. The values expected from \eqref{eq:n} and \eqref{eq:p0} are $1$ and $0.368$. The statistical uncertainty of the simulated mean is about $1/\sqrt{4000}\approx0.016$, and that of the fraction is about $\sqrt{0.368\times0.632/4000}\approx0.008$, so the deviations are of the size that chance produces.

Suppose now that the chance of any reversal in the array may be at most $q$. The limiting case is $1-e^{-n}=q$, or $n=-\ln(1-q)$. With $n=e^{\Delta_1-\Delta}$, which follows from \eqref{eq:n} and \eqref{eq:delta1}, one obtains
\begin{equation}
\Delta_q=\Delta_1-\ln\left[-\ln(1-q)\right].
\end{equation}
For $q=0.01$ the inner logarithm gives $-\ln0.99=0.01005$, and $-\ln0.01005=4.60$. The required barrier is $61.02+4.60=65.62$. Making the whole array a hundred times safer, in terms of $n$, costs less than five units of $k_BT$.

\section{Comparison of the estimate and the solution}

The scaling estimate gave $60$ to $62\,k_BT$, and the solution is $61.02\,k_BT$. The agreement has two causes. First, the estimate counts the same thing as \eqref{eq:n}, attempts times chance of success, and its remaining uncertainty is the rounding of $3.1558\times10^{26}$ to a neighbouring power of ten. Secondly, the effect it ignores, repeated reversal of the same bit, changes $\Delta$ by about $1/N$.

The logarithm makes the answer tolerant of poor knowledge of $f_0$. If the attempt frequency were ten times larger or smaller, $\Delta_1$ would be $63.3$ or $58.7$. The second decimal of $61.02$ is thus meaningful for the given $f_0$ but not for a device whose $f_0$ is known only to an order of magnitude. ``Near 61'' is the fitting statement.

The same logarithm works in the opposite direction when the barrier is given and the number of reversals is asked. By \eqref{eq:n}, lowering $\Delta$ by one multiplies $n$ by $e$. At $\Delta=61$ one expects $1.017$ reversals, at $\Delta=60$ already $2.763$. A barrier error of less than two per cent nearly triples the losses. The required barrier is easy to estimate, but the loss at a given barrier is hard to predict.

\section{When the conditions are not met}

\subsection{Unequal barriers}

Let the barriers of the bits follow a Gaussian distribution with mean $\mu$ and standard deviation $\sigma$, both in units of $k_BT$. As long as $\Gamma t\ll1$ for the bits that matter, the expected loss is $Nf_0t$ times the average of $e^{-\Delta}$,
\begin{equation}
\left\langle e^{-\Delta}\right\rangle=
\frac{1}{\sigma\sqrt{2\pi}}\int_{-\infty}^{\infty}
\exp\!\left[-\frac{(\Delta-\mu)^2}{2\sigma^2}-\Delta\right]d\Delta .
\end{equation}
To complete the square, expand
\begin{equation}
\frac{(\Delta-\mu+\sigma^2)^2}{2\sigma^2}
=\frac{(\Delta-\mu)^2}{2\sigma^2}+(\Delta-\mu)+\frac{\sigma^2}{2}.
\end{equation}
The exponent in the integral is therefore
\begin{equation}
-\frac{(\Delta-\mu)^2}{2\sigma^2}-\Delta
=-\frac{(\Delta-\mu+\sigma^2)^2}{2\sigma^2}-\mu+\frac{\sigma^2}{2}.
\label{eq:square}
\end{equation}
The first term on the right is again a Gaussian of width $\sigma$, whose normalized integral is one. What remains is
\begin{equation}
\left\langle e^{-\Delta}\right\rangle=e^{-\mu+\sigma^2/2}.
\end{equation}
One expected reversal now requires $Nf_0t\,e^{-\mu+\sigma^2/2}=1$, or
\begin{equation}
\mu=\Delta_1+\frac{\sigma^2}{2}.
\label{eq:mu}
\end{equation}

For $\sigma=3$ the mean barrier must be $61.02+4.50=65.52$. If it is left at $61.02$, the loss grows by the factor $e^{4.5}\approx90$. Numerical quadrature over the distribution, with the full probability $1-e^{-\Gamma t}$ that a bit has reversed at least once, also gives $90.0$ reversed bits. The weak bits lose far more than the strong bits save, because the rate is exponential in the barrier. This is why the word ``uniform'' belongs in the answer $61\,k_BT$.

Equation~\eqref{eq:square} also tells which bits are lost. Their barriers are centred on $\mu-\sigma^2=65.52-9=56.52$, well below the mean. The approximation $\Gamma t\ll1$ requires this centre to lie several $\sigma$ above $\ln(f_0t)=40.29$. Here the distance is about $16.2$, more than five times $\sigma$. In general, \eqref{eq:mu} puts the centre at $\Delta_1-\sigma^2/2$, a distance $\ln N-\sigma^2/2$ above $\ln(f_0t)$. For $\sigma=6$ this would be $20.72-18=2.72$, less than one $\sigma$. Equation~\eqref{eq:mu} would then still give one expected reversal, but many reversals would be repeated ones of the same weak bits, and the expected number of bits that reverse at least once would be noticeably below one. The formula also relies on the Gaussian shape in the lower tail, which a real array need not have.

\subsection{A warmer array}

Let the barrier energy be fixed at the value that gives $\Delta_1$ at $T_0$, so that $E=k_BT_0\Delta_1$. At another temperature $T$ the ratio is $E/(k_BT)=\Delta_1T_0/T$. With $Nf_0t=e^{\Delta_1}$, equation~\eqref{eq:n} becomes
\begin{equation}
n(T)=e^{\Delta_1}e^{-\Delta_1T_0/T}
=\exp\!\left[\Delta_1\left(1-\frac{T_0}{T}\right)\right].
\end{equation}
At $T=358.15$~K the same barrier is worth $61.02\times300/358.15=51.11$ thermal units. The exponent is $61.02-51.11=9.91$, and $n\approx2.0\times10^4$ reversals are expected in ten years instead of one. This is still a small fraction of the array, about $2\times10^{-5}$, so repeated reversals remain unimportant. If heating also lowers $E$ itself, the loss is larger than this value. The barrier must therefore be specified at the highest temperature at which the data are to be kept.

\subsection{Limits of the rate law}

The result counts reversals of bits at rest. Errors made while writing or reading are not included. A field that favours one orientation makes the two barriers unequal; for rare reversals the loss is then governed by the barrier seen from the stored orientation, and the bits stored in the less favoured orientation are the more endangered ones. Finally, $f_0$ may itself depend on the barrier and the temperature. Such a dependence shifts $\Delta_1$ by the logarithm of the change in $f_0$, which is modest unless $f_0$ changes by many powers of ten.
